Polarization selection rules at the zone centre of β-Ga2O3

**A number to explain**

In a tight-binding model of β-Ga2O3 with a direct gap of 4.90 eV at the zone centre, two valence states at that point lie 0.244 eV and 0.273 eV below the highest one there, which is called the valence top in what follows. Their transitions to the lowest conduction state are almost equally strong, with 2|p|²/m equal to 14.08 eV and 14.20 eV. Yet the first responds only to light polarized in the a–c plane, and the second only to light polarized along b. The valence top itself responds to neither. What sorts the states in this way?

The axes are x along a, y along b, and z perpendicular to both. The b axis is the twofold axis of the monoclinic crystal. Polarization means the direction of the electric field.

**What light measures**

Spin-orbit coupling is left out until the last stage. For an electron of charge −e, in Gaussian units, the kinetic energy in a field is

(p + eA/c)²/2m.

In the gauge ∇·A = 0, p and A commute in their scalar product, so the part linear in A is

H′ = (e/mc) A·p.

Take A = A₀ ê exp(−iωt) + c.c., with A₀ real and ê a real unit vector. The electric field −(1/c)∂A/∂t is parallel to ê. The first term of A drives absorption, and the golden rule gives

W = (2π/ħ)(eA₀/mc)² |ê·p_cv|² δ(E_c − E_v − ħω),

where p_cv = ⟨c|p|v⟩. Here A is treated as uniform over a cell. At 4.9 eV, with a rough refractive index of 2, the photon wave vector is 0.0050 Å⁻¹. Times the longest lattice constant, a = 12.2 Å, this is a phase of 0.06, so the electric-dipole approximation is sound. The question is now which components of p_cv vanish.

**Simplest case: one site and one mirror**

Put an s orbital and a p_y orbital on one site, both Gaussian:

s = N exp(−αr²), f = N′ y exp(−αr²).

In the density exp(−2αr²) the mean of y² is 1/(4α). Normalization then requires N′²/(4α) = N², so N′ = 2√α N. Differentiating,

∂f/∂y = N′(1 − 2αy²) exp(−αr²),
∂f/∂x = −2αN′ xy exp(−αr²).

The overlaps with s are

⟨s|∂_y|f⟩ = (N′/N)(1 − 2α/(4α)) = 2√α · ½ = √α,
⟨s|∂_x|f⟩ = 0,

the second because its integrand is odd in x. Hence ⟨s|p_y|f⟩ = −iħ√α, while the x and z components vanish.

The mirror σ, which sends y to −y, explains the polarization without any integral. The s orbital is even, f is odd, and p_y is odd. An integral can survive only if its integrand is even. An even conduction state therefore couples through p_y to mirror-odd states, and through p_x or p_z to mirror-even states. This already separates b from the a–c plane. It doesn't explain why some states are dark to every polarization.

**Two sites: where dark states come from**

Every atom in β-Ga2O3 lies on a mirror plane, at some (x, 0, z), and has a partner at (−x, 0, −z). Inversion i and the twofold rotation C2 both exchange the two. Label them 1 and 2, and form

s₊ = (s₁ + s₂)/√2, f± = (f₁ ± f₂)/√2,

for sites far enough apart that overlaps between them vanish. Then

⟨s₊|p_y|f±⟩ = ½(⟨s₁|p_y|f₁⟩ ± ⟨s₂|p_y|f₂⟩) = ½(−iħ√α)(1 ± 1).

The sum keeps the full single-site value and the difference gives zero. Light sees two equal dipoles that add in one case and cancel in the other. The cancellation doesn't depend on the large separation: C2 leaves p_y and the direction of f unchanged and exchanges the sites, so the cross terms ⟨s₁|p_y|f₂⟩ and ⟨s₂|p_y|f₁⟩ are also equal.

**The full group C2h**

The operations are the identity, C2, i and σ:

C2: (x, y, z) → (−x, y, −z)
i: (x, y, z) → (−x, −y, −z)
σ: (x, y, z) → (x, −y, z).

They commute, so all irreducible representations are one-dimensional. Each operation squares to the identity, so each acts as +1 or −1. Since σ is the product of C2 and i, two signs fix the third. In the order (C2, i, σ):

Ag: (+, +, +)
Bg: (−, +, −)
Au: (+, −, −)
Bu: (−, −, +).

At k = 0 lattice translations act as 1, so a nondegenerate Bloch state is multiplied by one of these sets of signs. If two states coincide in energy by accident, they can be chosen to have this property.

The momentum changes sign as the coordinates do. Thus p_y carries (+, −, −), which is Au. Both p_x and p_z carry (−, −, +), which is Bu.

Let O_g be the unitary operator for operation g, and χ(g) the signs of a state or component. Inserting O_g†O_g = 1 on each side of p_j gives

⟨c|p_j|v⟩ = ⟨O_g c|O_g p_j O_g†|O_g v⟩
= χ_c(g) χ_j(g) χ_v(g) ⟨c|p_j|v⟩.

If the product of signs is −1 for any g, the matrix element equals its own negative and is zero. For an Ag conduction state χ_c = +1 throughout. Survival then requires χ_j(g)χ_v(g) = +1 for every g. Because the signs are ±1, this means χ_v = χ_j. Therefore:

- field along b: Au valence states only;
- field in the a–c plane: Bu valence states only;
- Ag and Bg valence states: dark, since inversion alone forbids them.

Symmetry permits the first two couplings but sets no size for them. In the model one Au state, 0.876 eV below the top, has a strength of only 0.23 eV.

The two-site case provides a check. The sum f₊ has signs (+, −, −), so it is Au and bright along b. The difference f₋ has (−, +, −), so it is Bg and dark, as found directly.

**Counting the valence states**

The same pairing labels every orbital in the model. For an in-plane p orbital, C2 and i each exchange the sites and reverse the orbital, while σ leaves it alone. The sum has signs (−, −, +), or Bu; the difference has (+, +, +), or Ag. For s orbitals C2 and i exchange the sites without a sign, so the sum is Ag and the difference Bu.

The primitive cell has three pairs of oxygen atoms and two pairs of gallium atoms. The oxygen p orbitals give

3 (Au + Bg) + 6 (Ag + Bu),

which is 18 states. The gallium s orbitals give 2 (Ag + Bu). Diagonalization gives the same valence count, 6 Ag, 3 Bg, 3 Au and 6 Bu, and conduction states in the order Ag, Bu, Bu, Ag.

**The model and its numbers**

The lattice data are rough values for β-Ga2O3: a = 12.2 Å, b = 3.04 Å, c = 5.80 Å and β = 104°. The hopping amplitudes are round parameters: −0.4 eV for s–s, 2.5 eV for s–p, and 0.6 and −0.15 eV for p–p σ and π bonds. Each is quoted at a reference distance near the neighbour spacing of its pair (3.1, 1.9 and 2.8 Å), falls as the inverse square of distance, and is multiplied by a smooth cutoff centred at 3.3 Å with width 0.1 Å, which lowers the s–s value at 3.1 Å to −0.35 eV. Several Ga–Ga and second Ga–O distances lie inside this cutoff, so the numbers below depend on it. Moving it to 3.2 or 3.4 Å and resetting the gap keeps the dark top and the selection rule, but changes the spacing of the two bright states from 29 meV to 70 or 17 meV and their strengths to between 11 and 19 eV. The gallium level is placed 8.308 eV above the oxygen level to set the gap. In such a model p stands for m times the velocity, (m/ħ)∂H/∂k, which has the same symmetry as the canonical momentum.

The selection rule was tested on all pairs of the 22 states. The largest forbidden element of ∂H/∂k was 1.0 × 10⁻¹³ eV Å. Among the permitted classes that include an Ag state, namely Ag–Au along y, Ag–Bu along x and Ag–Bu along z, the smallest class maximum was 7.28 eV Å. A second test used plane waves in smooth attractive wells at the same atomic positions, with the canonical momentum. There the largest forbidden |p|/ħ was 9.4 × 10⁻¹⁴ Å⁻¹, against 1.04 Å⁻¹ for the smallest maximum among the same three permitted classes.

Call a state bright if its strength is at least a fifth of the largest valence strength in its representation. The highest bright states lie at

Au: 4.900 + 0.273 = 5.173 eV, or 239.7 nm;
Bu: 4.900 + 0.244 = 5.144 eV, or 241.0 nm.

A weaker Au state lies higher, 0.113 eV below the top, with strength 1.10 eV. The first permitted transition for light along b is therefore at 5.013 eV, below the first one for the a–c plane. The first onset and the first strong transition are different quantities here.

**Oblique light, and a dark direction for Bu**

Let θ be the angle of the field from b, and n the unit vector of its part in the a–c plane:

ê = cos θ b̂ + sin θ n.

For an Au state p_cv lies along b, and for a Bu state it lies in the a–c plane. Hence

Au: |ê·p_cv|² = cos²θ |p_b|²
Bu: |ê·p_cv|² = sin²θ |n·p_cv|².

At θ = 0 and 90° each channel appears alone. In between both absorb, unless n is at right angles to the Bu dipole. At θ = 45°, with n along the Bu dipole, the strengths are 14.20/2 = 7.10 eV for Au and 14.08/2 = 7.04 eV for Bu.

The Bu dipole has a definite line in the plane. Without spin-orbit coupling or a magnetic field, H is real in position space. The complex conjugate of a k = 0 state is again a k = 0 state of the same energy. A nondegenerate state can therefore be chosen real, and

p_cv = −iħ ∫ψ_c ∇ψ_v d³r = −iħ d,

with d real. A field in the plane at right angles to d gives zero. C2h doesn't fix this line, because x and z carry the same signs.

For the bright Bu state the dipole points 96.4° from a toward c, close to the c axis at 104°. Its dark direction is at 6.4°. For a field along a,

14.08 cos²(96.4°) = 14.08 × 0.0124 ≈ 0.2 eV,

so this permitted transition is nearly invisible in that geometry. If several Bu transitions with different dipole lines overlap in energy, their summed absorption has no common dark direction.

**Leaving the zone centre**

The periodic parts u_n(k) of the Bloch states obey a Hamiltonian containing (ħ/m)k·p. An operation g carries the Hamiltonian at k into the one at gk. For a nondegenerate state followed continuously from k = 0, with its phase fixed so that ⟨u_n(0)|u_n(k)⟩ is positive,

O_g u_n(k) = χ_n(g) u_n(gk).

Let M_j(k) be the interband matrix element of p_j. The earlier insertion of O_g†O_g now gives

M_j(k) = χ_c(g) χ_j(g) χ_v(g) M_j(gk).

For an Ag conduction state, a Bu valence state and j = y, the sign products are

C2: (+)(+)(−) = −
i: (+)(−)(−) = +
σ: (+)(−)(+) = −.

So M_y is even under k → −k, odd when the in-plane part of k reverses, and odd when k_y reverses. Its lowest permitted form is

M_y = k_y (A k_x + B k_z),

with constants A and B. The Au state with an in-plane field has the same three signs and the same form. The leaked intensity thus starts as k⁴. It vanishes for k along b, where C2 survives, and for k in the mirror plane, where σ survives.

For a dark Ag state with j = y the signs are (+, −, −), which permits a term linear in k_y. With j = x or z they are (−, −, +), which permits terms linear in k_x and k_z. A Bg state has the two cases exchanged. Dark states therefore brighten as k². Tests at small k with equal x, y and z parts gave powers of 4.000 for both leakages and 2.000 for the highest dark state.

For a scale, take a rough electron mass of 0.3m and a kinetic energy of kT = 25.85 meV at 300 K. Then

k = √(2 × 0.3m × kT)/ħ = 0.0451 Å⁻¹.

This is the wave vector reached at that excess energy for a mass of 0.3m, not a claim that the conduction band is populated. The model's own mass is about 0.23m, so its conduction state lies 34 meV up at this k in the direction with equal components; at its own kT wave vector, 0.039 Å⁻¹, the first two figures below fall to 4.1% and 2.7%. In the direction with equal components, the forbidden intensity is 6.7% of the permitted one for the Au state and 4.1% for the Bu state. The highest dark state acquires a strength of 0.024 eV, about 0.2% of the bright Au strength. These figures belong to that one direction and to the chosen cutoff: with the cutoff at 3.2 Å the two leakages become 50% and 2.8%, and at 3.4 Å they become 14% and 11%. The forbidden-to-permitted ratio is zero for k along b or in the mirror plane, but exceeds one half for some directions close to z, where each state keeps little more than half of its zone-centre character.

**Spin-orbit coupling and moving atoms**

Spin-orbit coupling on oxygen has the form ζ L·S. Angular momentum r × p is even under inversion. Under C2, L_y is unchanged while L_x and L_z reverse, so the latter two carry the signs (−, +, −) of Bg. The product of the Au and Bu signs is also (−, +, −). Hence L_x and L_z can mix Au and Bu orbitals, with a first-order amplitude

⟨Bu|ζ L·S|Au⟩/(E_Au − E_Bu).

The forbidden amplitude is linear in ζ and its intensity quadratic. The test at small ζ gave a power of 1.999 for both states, and the limit ζ → 0 restores the rule.

With a rough ζ = 0.02 eV the leakage is 9.5% for Au and 7.5% for Bu, relative to the permitted intensity of the same state. These are not small, even though ζ is tiny beside the gap. The relevant denominator is the spacing of valence states, and the two bright states are only 28.8 meV apart. With an orbital element of order one and a spin factor of ½, the estimate is (10/28.8)² = 0.12, the right order. It is only an estimate, since other valence states also mix. The size of the leakage follows the model's level spacings: with the cutoff at 3.4 Å it is 21% and 16%, and at 3.2 Å it is 46% and 0.9%. For a spacing of 0.2 eV the same estimate gives (10/200)² = 0.25%.

Atomic displacements can break C2, σ and inversion directly. Independent random displacements of 0.07 Å rms along each axis, a rough room-temperature size, were frozen into the primitive cell. Over 60 samples the ratio of summed intensities was 27% for Au and 22% for Bu. Each state was identified by its largest overlap with the undisturbed one, and other random sets give values down to about 11%, so only the rough size is meaningful. Because inversion is lost too, the dark valence top acquires a mean strength of about 0.1 eV. Every cell in a sample is displaced alike, so this indicates sensitivity and is not a phonon calculation. By comparison, a 2° polarizer error admits sin²(2°) = 0.12% of the other channel's intensity.

**Beside the real material**

The lattice data, electron mass and gap are in the usual range for β-Ga2O3, but the valence order belongs to the model. In particular the dark top is a feature of the model: band calculations for the real crystal give a Bu state, allowed in the a–c plane, as the highest valence state at the zone centre. In the real crystal the absorption onset for light along b lies higher than that for light near c, by very roughly 0.2 eV. The model puts its first, weak b-polarized transition 5.144 − 5.013 = 0.131 eV below the first a–c one, so its onset order must not be used to design a detector. All levels quoted here are at the zone centre, but the valence maximum lies elsewhere, both in the real crystal, whose valence bands are flat, and in this model, where it is about 0.1 eV higher. Electron–hole attraction also shifts the onsets and is not treated here. For a device at 300 K, neither a rigid, symmetric lattice nor a transition exactly at k = 0 can be assumed. In these estimates frozen displacements move the forbidden-to-permitted ratio from zero to between about 10% and 30%, and a thermal wave vector can do more in some directions. Summed over all directions of that wave vector the ratio is about 7% to 8%. At these levels each bright transition still prefers its own polarization on average. The percentages depend on the close spacing of the model's Au and Bu levels and don't carry over to the real crystal. What does carry over is that a polarization-sensitive photodetector could not count on perfect extinction. A static device field, absent here, would break inversion as well and needs its own calculation.

The ten highest valence levels and their strengths are listed in the numerical output.

Values computed for the example and the checks

```
Lattice a, b, c: 12.2, 3.04, 5.8 angstrom; beta 104.0 deg
Fractional x, z of Ga1 Ga2 O1 O2 O3: [(0.09, 0.79), (0.34, 0.69), (0.17, 0.1), (0.5, 0.26), (0.83, 0.44)]
Hopping ss, sp, pp-sigma, pp-pi: -0.4, 2.5, 0.6, -0.15 eV
Ga s level above O p level: 8.308 eV
Direct gap set at zone centre: 4.900 eV
Valence irrep counts: {'Ag': 6, 'Bg': 3, 'Au': 3, 'Bu': 6}
Conduction irreps, upward: Ag Bu Bu Ag
Ag conduction state above valence top: 4.900 eV
Valence states: depth (eV), irrep, 2|p|^2/m along b, in a-c (eV)
  0.000  Ag  0.0000  0.0000
  0.113  Au  1.0997  0.0000
  0.141  Bg  0.0000  0.0000
  0.185  Bg  0.0000  0.0000
  0.244  Bu  0.0000  14.0788
  0.273  Au  14.2029  0.0000
  0.359  Bu  0.0000  18.0199
  0.639  Bu  0.0000  2.7550
  0.697  Ag  0.0000  0.0000
  0.876  Au  0.2310  0.0000
Highest bright Au, E along b: 5.173 eV = 239.7 nm, 2|p|^2/m 14.203 eV
Highest bright Bu, E in a-c: 5.144 eV = 241.0 nm, 2|p|^2/m 14.079 eV
Bu dipole angle from a toward c: 96.4 deg
Bu dark direction from a toward c: 6.4 deg
Largest forbidden |V|, tight binding: 1.0e-13 eV angstrom
Smallest permitted-class maximum |V|: 7.278 eV angstrom
Largest forbidden |p|/hbar, plane waves: 9.4e-14 1/angstrom
Smallest permitted-class maximum: 1.037 1/angstrom
Leakage powers in k (Au, Bu): 4.000, 4.000
Dark-state brightening power in k: 2.000
Leakage powers in spin-orbit: 1.999, 1.999
Temperature 300 K, kT 25.85 meV; mass 0.3 m
Au-Bu energy separation: 28.8 meV
Thermal k: 0.0451; photon k: 0.0050 1/angstrom
Photon energy 4.9 eV and refractive index 2.0 used for photon k
Forbidden/allowed intensity ratios (Au state, Bu state):
  thermal k, equal x y z parts: 6.70e-02, 4.11e-02
  spin-orbit 0.02 eV: 9.47e-02, 7.51e-02
  displacements 0.07 angstrom rms per axis, 60 samples: 2.65e-01, 2.21e-01
Highest dark state (Ag) at thermal k, 2|p|^2/m: 0.0236 eV
Polarizer tilt 2.0 deg, sin^2: 1.22e-03
```
